Long-range and short-range surface plasmons of a symmetric metal film

A metal film between two identical dielectrics guides two surface plasmon polaritons (SPPs). As the film gets thinner, one loses less power per length and the other loses more. The six problems below derive both behaviours from Maxwell's equations.

Conventions

- The film fills |z| < d/2 and has permittivity ε_m = −a + ib, with b > 0 and a > ε_d.
- The surroundings have real permittivity ε_d > 0. All media are non-magnetic and local.
- Fields vary as exp(iβx − iωt), and k₀ = ω/c.
- The magnetic field points along y, with amplitude H(z).
- κ_j = √(β² − ε_j k₀²) for j = m, d. A bound mode has Re κ_d > 0.
- Power falls as exp(−2 Im β x), so L = 1/(2 Im β) is the distance over which it drops by a factor e.

PROBLEM 1. Two families of modes

Find the conditions that β must satisfy for a bound mode.

Solution. Ampère's law gives the electric field from H:

E_x = −(i/(ωε₀ε)) dH/dz,  E_z = −βH/(ωε₀ε).

Faraday's law then gives d²H/dz² = κ²H in each layer. The bound solutions are

left: A exp[κ_d(z + d/2)]
film: B cosh(κ_m z) + C sinh(κ_m z)
right: D exp[−κ_d(z − d/2)]

H and E_x are tangential, so H and (1/ε) dH/dz are continuous. Write p = κ_m/ε_m, q = κ_d/ε_d, c = cosh(κ_m d/2) and s = sinh(κ_m d/2).

At z = +d/2: Bc + Cs = D and p(Bs + Cc) = −qD.
At z = −d/2: Bc − Cs = A and p(−Bs + Cc) = qA.

Eliminating D and A leaves

B(ps + qc) + C(pc + qs) = 0,
−B(ps + qc) + C(pc + qs) = 0.

The sum and difference of these lines give C(pc + qs) = 0 and B(ps + qc) = 0. A nonzero field therefore needs one of the brackets to vanish.

H-even (C = 0): tanh(κ_m d/2) = −ε_m κ_d/(ε_d κ_m)
H-odd (B = 0): coth(κ_m d/2) = −ε_m κ_d/(ε_d κ_m)

Reversing the sign of κ_m reverses both sides, so the choice of its square root does not matter. E_z has the parity of H, and E_x has the opposite parity.

PROBLEM 2. The thick film as a reference

Find β when Re κ_m d → ∞.

Solution. Here tanh and coth both tend to 1, and the two conditions merge into ε_d κ_m = −ε_m κ_d. Squaring gives

ε_d²(β² − ε_m k₀²) = ε_m²(β² − ε_d k₀²),

so β²(ε_d² − ε_m²) = k₀² ε_m ε_d(ε_d − ε_m). Division by the nonzero factor ε_d − ε_m yields

β_s² = k₀² ε_m ε_d/(ε_m + ε_d).

Squaring could have admitted a root with the wrong sign. For b = 0 we have β_s² = k₀² aε_d/(a − ε_d) > ε_d k₀², so κ_m, κ_d and −ε_m are all positive and the unsquared equation holds too. By continuity it still holds for sufficiently small b. This is the SPP of a single interface.

PROBLEM 3. The H-even mode of a thin film

Let d → 0 at fixed ω and look for the mode whose β stays finite. Find κ_d and Im β to leading order.

Solution. With β finite, κ_m d → 0 and tanh(κ_m d/2) → κ_m d/2. The H-even condition becomes

κ_d = −ε_d κ_m² d/(2ε_m).

So κ_d → 0 and β² → ε_d k₀². This fixes κ_m² → (ε_d − ε_m)k₀², and

κ_d = (k₀² d ε_d/2)(1 − ε_d/ε_m).

Since −1/ε_m = (a + ib)/|ε_m|², the real part of κ_d is positive and the mode is bound. Next, expand β = √(ε_d k₀² + κ_d²) for |κ_d| ≪ k₀√ε_d:

β = k₀√ε_d + κ_d²/(2k₀√ε_d)
  = k₀√ε_d + (k₀³ d² ε_d^(3/2)/8)(1 − ε_d/ε_m)².

The first term is real, so the loss comes from the second:

Im β = [k₀³ d² ε_d^(5/2) b/(4|ε_m|²)] · (1 + aε_d/|ε_m|²).

Im β scales as d², and L as 1/d². This is the long-range SPP. The premises used are |κ_m|d ≪ 1 and |κ_d| ≪ k₀√ε_d.

PROBLEM 4. Where the two factors of d come from

Recover Im β of Problem 3 from an energy balance.

Solution. Set H = 1 at the film. To leading order H is constant across the metal, and β = k₀√ε_d. E_x is odd in z and of order d inside the film, so its contribution to the absorption is of order d³. The contribution of E_z is of order d. The power absorbed per unit area of film is therefore

Q = ½ωε₀b|E_z|²d = bβ²d/(2ωε₀|ε_m|²).

The power flow density along x is −½Re(E_z H*). The flow inside the film is of order d, while the flow outside is of order 1/d. Integrating over both outer half-spaces gives, per unit width,

P = [β/(2ωε₀ε_d)] · 2∫₀^∞ exp(−2 Re κ_d z) dz = β/(2ωε₀ε_d Re κ_d).

Energy conservation requires 2 Im β = Q/P, so

Im β = b k₀ d ε_d^(3/2) Re κ_d/(2|ε_m|²).

Inserting Re κ_d = (k₀² d ε_d/2)(1 + aε_d/|ε_m|²) reproduces Problem 3. One factor of d counts the absorbing metal. The other enters through Re κ_d: a thinner film lets the field spread further into the dielectric, so more power is carried for the same field at the metal.

PROBLEM 5. The H-odd mode of a thin film

Find β for a thin film with |ε_m| ≫ ε_d. Then check that the premises can be met as d → 0.

Solution. Suppose |κ_m|d ≪ 1, so that coth(κ_m d/2) ≈ 2/(κ_m d). Then κ_m cancels from the H-odd condition:

κ_d = −2ε_d/(ε_m d).

This grows as d shrinks. Once |κ_d| ≫ k₀√ε_d, the relation β² = ε_d k₀² + κ_d² gives β ≈ κ_d, or

β = −2ε_d/(ε_m d),  Im β = 2ε_d b/(|ε_m|² d).

The loss grows as 1/d, and L shrinks in proportion to d. This is the short-range SPP.

To check the premises, let d → 0 at fixed ω and suppose that w = βd has a finite nonzero limit. Then κ_m d and κ_d d both tend to w, and the H-odd condition becomes tanh(w/2) = −ε_d/ε_m. On the branch that is real for b = 0,

βd → 2 artanh(−ε_d/ε_m) = ln[(ε_m − ε_d)/(ε_m + ε_d)].

Hence |κ_m|d becomes small when |ε_m| ≫ ε_d, as supposed, and the leading term of artanh returns −2ε_d/ε_m. If ε_d/|ε_m| is not small, the logarithm replaces −2ε_d/ε_m, and the 1/d law remains.

PROBLEM 6. A model aluminium film in fused silica, in the ultraviolet

Take a vacuum wavelength of 300 nm and films of thickness 2, 4 and 8 nm. The model assigns the metal an assumed permittivity ε_m = −13 + 2i and the glass an assumed permittivity ε_d = 2.2. Both are taken to be independent of thickness. Find the propagation lengths of the two modes and compare them with the thick film.

Solution. The wavenumber is k₀ = 2π/λ₀ = 20.9 µm⁻¹. Problem 2 gives, for the thick film,

β_s = (1.62 + 0.0247i) k₀,  L_s = 966 nm.

For the thin films, rewrite the conditions of Problem 1 as

κ_d = −(ε_d κ_m/ε_m) T,  κ_m² = (ε_d − ε_m)k₀² + κ_d²,

with T = tanh(κ_m d/2) for H-even and T = coth(κ_m d/2) for H-odd. Start from the thin-film κ_d of Problem 3 or 5, compute κ_m, and insert it on the right to get a new κ_d. Three rounds for H-even and four for H-odd give values that satisfy the conditions of Problem 1 to the figures printed. The depth 1/Re κ_d is the distance over which the field in the glass falls by a factor e.

H-even, long-range
d = 2 nm: depth 891 nm, L = 557 µm
d = 4 nm: depth 448 nm, L = 135 µm
d = 8 nm: depth 230 nm, L = 30.9 µm

H-odd, short-range
d = 2 nm: depth 5.98 nm, L = 19.4 nm
d = 4 nm: depth 11.9 nm, L = 40.7 nm
d = 8 nm: depth 23.2 nm, L = 93.4 nm

In all three films the H-even mode travels further than the thick-film SPP, and the H-odd mode travels less far.

Now compare the 2 nm film with the closed formulas. Problem 3 predicts L = 563 µm for the H-even mode, and Problem 5 predicts L = 19.7 nm for the H-odd mode. The quantities that the derivations took as small or large are:

H-even: |κ_m|d = 0.16, |κ_d|/(k₀√ε_d) = 0.036
H-odd: |κ_m|d = 0.37, |κ_d|/(k₀√ε_d) = 5.4

The scaling laws can be read from the two thinnest films. Going from 4 nm to 2 nm multiplies the long-range L by 4.12, where the 1/d² law gives 4. It divides the short-range L by 2.09, where proportionality to d gives 2.

Thinning the film also moves the two fields in opposite directions. The long-range mode spreads further into the glass, and the short-range mode contracts towards the metal. In this model, the longer reach of the H-even mode is paid for with weaker confinement.